# Why triisobutylaluminium loses alkene more readily than triethylaluminium: verification in Python

```python
"""Why isobutylaluminium loses alkene more readily than ethylaluminium.
Result under test: delta E(elimination) < 0, delta = isobutyl minus ethyl,
and the weak beta C-H bond is already contained in the alkene stability:
 delta E(dehydrogenation) = delta D_beta + delta P_alpha   (beta H first)
                          = delta D_alpha + delta P_beta   (alpha H first).
D = first C-H bond energy of the alkane, P = cost of the second hydrogen.
Level: frozen-core MP2/6-31G*, density fitting, idealised geometries.
Lengths in angstrom, angles in degrees, energies in kJ/mol unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
KJ = const.physical_constants["Hartree energy"][0] * const.N_A / 1000
BASIS, AUX = "6-31g*", "def2-svp-jkfit"


def unit(v):
    return v / np.linalg.norm(v)


def on_axis(centre, side, r, angle, azimuth):
    """Substituent of a carbon on the x axis; angle is to the C-C bond."""
    a, z = np.radians([angle, azimuth])
    return centre + r * np.array([-side * np.cos(a), np.sin(a) * np.cos(z),
                                  np.sin(a) * np.sin(z)])


def place(b, a, d, r, angle, dihedral):
    """Atom bonded to b with given angle to a and dihedral to d."""
    t, p = np.radians([angle, dihedral])
    u = unit(b - a)
    n = unit(np.cross(a - d, u))
    m = np.cross(n, u)
    return b + r * (-np.cos(t) * u + np.sin(t) * (np.cos(p) * m + np.sin(p) * n))


def build(cc, alpha, beta, bridged=False):
    """Two-carbon skeleton; entries are (kind, r, angle, azimuth[, twist])."""
    ca, cb = np.zeros(3), np.array([cc, 0.0, 0.0])
    atoms, extra = [("C", ca), ("C", cb)], []
    for centre, other, side, group in ((ca, cb, -1, alpha), (cb, ca, 1, beta)):
        for kind, r, angle, azimuth, *twist in group:
            pos = on_axis(centre, side, r, angle, azimuth)
            atoms.append(("C" if kind == "Me" else kind, pos))
            if kind == "Me":
                extra += [("H", place(pos, centre, other, 1.094, 110.8,
                                      twist[0] + 120 * k)) for k in range(3)]
    if alpha[0][0] == "Al":
        al = atoms[2][1]
        away = unit(al - ca)
        if bridged:
            away = unit(away + unit(al - atoms[2 + len(alpha)][1]))
        for s in (1, -1):
            extra.append(("H", al + 1.585 * (0.5 * away
                          + s * np.sqrt(0.75) * np.array([0, 0, 1.0]))))
    atoms += extra
    hydrogens = [x for el, x in atoms if el == "H"]
    for i, x in enumerate(hydrogens):
        for y in hydrogens[:i]:
            assert np.linalg.norm(x - y) > 1.6, "overlapping hydrogens"
    return atoms


def correlation(mf, ncore):
    """MP2 correlation energy from the fitted three-index integrals."""
    closed = np.ndim(mf.mo_coeff) == 2
    ints = lib.unpack_tril(np.vstack([np.array(x) for x in mf.with_df.loop()]))
    spins = []
    for s in range(1 if closed else 2):
        c = mf.mo_coeff if closed else mf.mo_coeff[s]
        e = mf.mo_energy if closed else mf.mo_energy[s]
        occ = mf.mo_occ if closed else mf.mo_occ[s]
        no = int(np.sum(occ > 0))
        half = np.tensordot(c[:, ncore:no].T, ints, (1, 1))
        spins.append((half @ c[:, no:], e[ncore:no], e[no:]))

    def pairs(first, second, same):
        total = 0.0
        for i in range(len(first[1])):
            g = np.matmul(first[0][i].T, second[0])
            den = (first[1][i] + second[1][:, None, None]
                   - first[2][None, :, None] - second[2][None, None, :])
            if same:
                total += 0.5 * np.sum(g * (g - g.transpose(0, 2, 1)) / den)
            else:
                total += np.sum(g * g / den)
        return total

    a, b = spins[0], spins[-1]
    same_a = pairs(a, a, True)
    same_b = same_a if closed else pairs(b, b, True)
    return same_a + same_b + pairs(a, b, False)


def energy(atoms, spin=0):
    """Returns array (HF, MP2) in kJ/mol and the Mulliken charges."""
    mol = gto.M(atom=[(el, tuple(x)) for el, x in atoms], basis=BASIS,
                spin=spin, verbose=0)
    mf = (scf.UHF(mol) if spin else scf.RHF(mol)).density_fit(auxbasis=AUX)
    mf.conv_tol = 1e-8
    hf = mf.kernel()
    assert mf.converged
    ncore = sum({"C": 1, "Al": 5}.get(el, 0) for el, _ in atoms)
    corr = correlation(mf, ncore) if mol.nelectron > 1 else 0.0
    charges = mf.mulliken_pop(verbose=0)[1]
    return np.array([hf, hf + corr]) * KJ, charges


def hs(r, angle, *azimuths):
    return [("H", r, angle, z) for z in azimuths]


# ---- hydrocarbons
methyl_end = hs(1.094, 111.0, 60, 180, 300)
radical_end = hs(1.083, 121.0, 90, 270)
alkene_end = hs(1.085, 121.6, 90, 270)
branch = [("H", 1.098, 108.2, 0), ("Me", 1.53, 111, 118, 60),
          ("Me", 1.53, 111, 242, 60)]
ethyl_atoms = build(1.49, hs(1.096, 111.3, 0, 120, 240), radical_end)
E = {}
E["H"] = energy([("H", np.zeros(3))], 1)[0]
E["H2"] = energy([("H", np.zeros(3)), ("H", np.array([0, 0, 0.738]))])[0]
E["ethane"] = energy(build(1.53, methyl_end, hs(1.094, 111, 0, 120, 240)))[0]
E["ethyl"] = energy(ethyl_atoms, 1)[0]
E["ethene"] = energy(build(1.333, alkene_end, alkene_end))[0]
E["isobutane"] = energy(build(1.53, methyl_end, branch))[0]
E["isobutyl"] = energy(build(1.495, radical_end, branch), 1)[0]
E["isobutene"] = energy(build(1.337, alkene_end,
                              [("Me", 1.505, 122.2, 90, 0),
                               ("Me", 1.505, 122.2, 270, 0)]))[0]
tert = [energy(build(1.50, hs(1.097, 111.3, 0, 120, 240),
                     [("Me", 1.50, ang, w, -w), ("Me", 1.50, ang, -w, w)]), 1)[0]
        for ang, w in ((120, 90), (118, 76))]          # planar, pyramidal
E["tert-butyl"] = min(tert, key=lambda e: e[1])

# ---- aluminium compounds
alane = [("Al", np.zeros(3))] + [
    ("H", 1.585 * np.array([np.cos(t), np.sin(t), 0]))
    for t in 2 * np.pi * np.arange(3) / 3]
E["AlH3"] = energy(alane)[0]
al_end = [("Al", 1.96, 115, 180)] + hs(1.098, 109.5, 61, 299)
E["EtAl"], q_et = energy(build(1.54, al_end, hs(1.094, 111, 0, 120, 240)))
conformers = []
for turn in (0, 120):                     # beta H anti, then gauche to Al
    turned = [(g[0], g[1], g[2], g[3] + turn, *g[4:]) for g in branch]
    conformers.append(energy(build(1.54, al_end, turned)))
E["iBuAl"], q_ibu = min(conformers, key=lambda c: c[0][1])

# ---- four-centre structures with a common core: C-C, Al-C, C-H distances
cores = {"earlier": (1.43, 2.08, 1.55), "later": (1.40, 2.15, 1.75)}
four, charge4, al_h = {}, {}, {}
for name, (cc, alc, ch) in cores.items():
    end = [("Al", alc, 80, 0)] + hs(1.087, 118.5, 102, 258)
    moving = [("H", ch, 110, 0)]
    et_atoms = build(cc, end, moving + hs(1.087, 119.5, 102, 258), True)
    al_h[name] = np.linalg.norm(et_atoms[2][1] - et_atoms[5][1])
    e_et, c_et = energy(et_atoms)
    trials = [energy(build(cc, end, moving + [("Me", 1.515, 119.5, 102, -w),
                                              ("Me", 1.515, 119.5, 258, w)], True))
              for w in (0, 40)]
    e_ibu, c_ibu = min(trials, key=lambda c: c[0][1])
    four[name] = (e_et - E["EtAl"], e_ibu - E["iBuAl"])
    charge4[name] = (c_et[5], c_ibu[5])

# ---- energy bookkeeping; every entry holds (HF, MP2)
D_beta = (E["ethyl"] + E["H"] - E["ethane"],
          E["tert-butyl"] + E["H"] - E["isobutane"])
P_alpha = (E["ethene"] + E["H"] - E["ethyl"],
           E["isobutene"] + E["H"] - E["tert-butyl"])
D_alpha = (D_beta[0], E["isobutyl"] + E["H"] - E["isobutane"])
P_beta = (P_alpha[0], E["isobutene"] + E["H"] - E["isobutyl"])
dehyd = (E["ethene"] + E["H2"] - E["ethane"],
         E["isobutene"] + E["H2"] - E["isobutane"])
elim = (E["AlH3"] + E["ethene"] - E["EtAl"],
        E["AlH3"] + E["isobutene"] - E["iBuAl"])
hydrogenolysis = (E["AlH3"] + E["ethane"] - E["EtAl"] - E["H2"],
                  E["AlH3"] + E["isobutane"] - E["iBuAl"] - E["H2"])


def delta(pair):
    return pair[1] - pair[0]


print("Energies: MP2/6-31G*, kJ/mol, electronic; ethyl, isobutyl, delta")
for label, pair in (("beta C-H bond D_beta", D_beta),
                    ("second H, P_alpha", P_alpha),
                    ("alpha C-H bond D_alpha", D_alpha),
                    ("second H, P_beta", P_beta),
                    ("dehydrogenation", dehyd),
                    ("hydrogenolysis of Al-C", hydrogenolysis),
                    ("elimination", elim)):
    print(f"{label}: {pair[0][1]:.1f}, {pair[1][1]:.1f}, {delta(pair)[1]:.1f}")
print(f"HF delta D_beta: {delta(D_beta)[0]:.1f} kJ/mol")
print(f"HF delta dehydrogenation: {delta(dehyd)[0]:.1f} kJ/mol")
print(f"HF delta elimination: {delta(elim)[0]:.1f} kJ/mol")
print(f"tert-butyl, pyramidal minus planar: {tert[1][1]-tert[0][1]:.1f} kJ/mol")
print("isobutylalane, beta H gauche minus anti: "
      f"{conformers[1][0][1]-conformers[0][0][1]:.1f} kJ/mol")

T = 500.0
RT = const.R * T / 1000
print(f"temperature: {T:.0f} K; RT = {RT:.3f} kJ/mol")
print(f"advantage needed to offset 3:1 count: {RT*np.log(3):.2f} kJ/mol")
for name, pair in four.items():
    cc, alc, ch = cores[name]
    d4 = delta(pair)[1]
    print(f"{name} core C-C, Al-C, C-H, Al-H: {cc:.2f}, {alc:.2f}, {ch:.2f}, "
          f"{al_h[name]:.2f} angstrom")
    print(f"  energy above reactant, ethyl, isobutyl, delta: {pair[0][1]:.1f}, "
          f"{pair[1][1]:.1f}, {d4:.1f} kJ/mol")
    print(f"  HF delta: {delta(pair)[0]:.1f} kJ/mol")
    print(f"  moving H charge, ethyl, isobutyl: {charge4[name][0]:.2f}, "
          f"{charge4[name][1]:.2f} e")
    print(f"  trial-structure estimate of rate ratio iBu/Et per beta H: {np.exp(-d4/RT):.3g}; "
          f"per molecule: {np.exp(-d4/RT)*3/9:.3g}")
print(f"beta H charge in reactant, ethyl, isobutyl: {q_et[5]:.2f}, {q_ibu[5]:.2f} e")

# ---- first-order change of a barrier on a model curve
def progress(x):
    return x * x * (3 - 2 * x)


def barrier(lam):
    f = lambda x: -(80 * np.sin(np.pi * x) ** 2 + (100 + lam) * progress(x))
    best = minimize_scalar(f, bounds=(0.3, 0.95), method="bounded",
                           options={"xatol": 1e-10})
    return -best.fun, best.x


b0, x0 = barrier(0.0)
changes = {lam: barrier(lam)[0] - b0 for lam in (-10.0, -5.0)}
errors = {lam: c - lam * progress(x0) for lam, c in changes.items()}
print(f"model curve: barrier {b0:.1f} kJ/mol, product 100 kJ/mol, "
      f"fraction felt {progress(x0):.3f}")
print(f"model product -10 kJ/mol: barrier {changes[-10.0]:.3f}, "
      f"first order {-10*progress(x0):.3f} kJ/mol")

# ---- neglected effects: dimers and tunnelling, rough inputs
# At 300 K the vapour condenses well below 1 Torr, so that share is hypothetical.
dH, dS, pressure = 70e3, 150.0, const.torr / const.bar
print(f"rough dimer dissociation: {dH/1000:.0f} kJ/mol, {dS:.0f} J/(mol K)")
share_errors = []
for temp in (300.0, 500.0):
    K = np.exp(-(dH - temp * dS) / (const.R * temp))
    share = np.sqrt(K / (K + 4 * pressure))
    pm = brentq(lambda m: m + m * m / K - pressure, 0, pressure, xtol=1e-16)
    share_errors.append(abs(share - pm / (pm + 2 * (pressure - pm))))
    print(f"triethylaluminium monomer share if uncondensed, {temp:.0f} K, 1 Torr: {share:.3f}")
wavenumber = 1000.0
u = const.h * const.c * wavenumber * 100 / (const.k * T)
print(f"Wigner tunnelling factor, rough {wavenumber:.0f} cm^-1, 500 K: "
      f"{1+u*u/24:.2f}")

# ---- independent conventional MP2 for the ethyl radical
mol = gto.M(atom=[(el, tuple(x)) for el, x in ethyl_atoms], basis=BASIS,
            spin=1, verbose=0)
ref = scf.UHF(mol).run(conv_tol=1e-9)
conventional = (ref.e_tot + mp.UMP2(ref, frozen=2).kernel()[0]) * KJ
fit_error = E["ethyl"][1] - conventional
print(f"density-fitting error, ethyl radical: {fit_error:.3f} kJ/mol")

# ---- tests
assert abs(fit_error) < 5e-4 * KJ          # fitted integrals are approximate
assert delta(D_beta)[1] < -5               # tertiary bond is weaker
assert delta(dehyd)[1] < -5                # substituted alkene is more stable
assert abs(delta(P_alpha)[1]) < abs(delta(D_beta)[1])
assert abs(delta(D_alpha)[1]) < abs(delta(P_beta)[1])
assert delta(elim)[1] < 0                  # holds with aluminium present
assert all(delta(pair)[1] < 0 for pair in four.values())
assert abs(errors[-10.0] / errors[-5.0] - 4) < 0.3   # error is second order
assert max(share_errors) < 1e-8
print("tests ok")
```

Output:

```
Energies: MP2/6-31G*, kJ/mol, electronic; ethyl, isobutyl, delta
beta C-H bond D_beta: 423.0, 403.5, -19.4
second H, P_alpha: 137.4, 135.1, -2.3
alpha C-H bond D_alpha: 423.0, 427.0, 4.0
second H, P_beta: 137.4, 111.7, -25.7
dehydrogenation: 172.9, 151.2, -21.7
hydrogenolysis of Al-C: -40.2, -37.2, 3.0
elimination: 132.7, 114.0, -18.7
HF delta D_beta: -20.5 kJ/mol
HF delta dehydrogenation: -22.6 kJ/mol
HF delta elimination: -24.8 kJ/mol
tert-butyl, pyramidal minus planar: -7.5 kJ/mol
isobutylalane, beta H gauche minus anti: -0.9 kJ/mol
temperature: 500 K; RT = 4.157 kJ/mol
advantage needed to offset 3:1 count: 4.57 kJ/mol
earlier core C-C, Al-C, C-H, Al-H: 1.43, 2.08, 1.55, 1.70 angstrom
  energy above reactant, ethyl, isobutyl, delta: 149.0, 131.0, -18.0 kJ/mol
  HF delta: -17.8 kJ/mol
  moving H charge, ethyl, isobutyl: -0.14, -0.16 e
  trial-structure estimate of rate ratio iBu/Et per beta H: 75; per molecule: 25
later core C-C, Al-C, C-H, Al-H: 1.40, 2.15, 1.75, 1.69 angstrom
  energy above reactant, ethyl, isobutyl, delta: 152.7, 125.9, -26.7 kJ/mol
  HF delta: -28.2 kJ/mol
  moving H charge, ethyl, isobutyl: -0.21, -0.23 e
  trial-structure estimate of rate ratio iBu/Et per beta H: 623; per molecule: 208
beta H charge in reactant, ethyl, isobutyl: 0.17, 0.16 e
model curve: barrier 137.2 kJ/mol, product 100 kJ/mol, fraction felt 0.644
model product -10 kJ/mol: barrier -6.368, first order -6.442 kJ/mol
rough dimer dissociation: 70 kJ/mol, 150 J/(mol K)
triethylaluminium monomer share if uncondensed, 300 K, 1 Torr: 0.091
triethylaluminium monomer share if uncondensed, 500 K, 1 Torr: 0.999
Wigner tunnelling factor, rough 1000 cm^-1, 500 K: 1.35
density-fitting error, ethyl radical: 0.163 kJ/mol
tests ok
```
